# Peak of the Trap-Free Space-Charge Current after a Voltage Step: a numerical check

```python
"""
Space-charge-limited current after a voltage step, trap-free film, no diffusion.
Result under test: the current peaks at t = 2(1-exp(-1/2)) L^2/(mobility V),
with height (e/2) permittivity*mobility*V^2/L^3, and never returns to it.

Scaled variables: length L (film thickness), time t0 = L^2/(mobility V),
field V/L, charge density permittivity*V/L^2,
current density permittivity*mobility*V^2/L^3.
The injecting contact is at x = 0 and the collector at x = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# ---------- derived formulas, scaled ----------
root_e = np.exp(0.5)
peak_time = 2 * (1 - np.exp(-0.5))
peak_current = np.e / 2
minimum_time = peak_time * np.exp(1 / (root_e - 1) - 1)
minimum_current = 2 / minimum_time**2


def current_rising(t):
    return 0.5 / (1 - t / 2)**2


def collector_field_fan(t):
    """Collector field while carriers released at t = 0 are arriving."""
    return 1 / (t * (0.5 / (root_e - 1) - 0.5 * np.log(t / peak_time)))


def fan_width_left(t):
    """Uncollected width of the initially released charge, divided by t."""
    return 1 - quad(lambda s: collector_field_fan(s) / s, peak_time, t)[0]


fan_end = brentq(fan_width_left, peak_time, 2.5)
fan_bound = root_e * np.log(minimum_time / peak_time)
assert fan_bound < 1 and fan_end > minimum_time > 2 / root_e


# ---------- independent road: moving charge sheets ----------
def run_sheets(sheets_per_unit, dt, end_time, snapshot_time):
    """Sheets drift in their own field; the contact cancels its field."""
    charge = 1 / sheets_per_unit
    position = np.zeros(14 * sheets_per_unit)
    ladder = charge * (np.arange(4 * sheets_per_unit) + 0.5)
    steps = int(round(end_time / dt))
    snapshot_step = int(round(snapshot_time / dt))
    current = np.empty(steps)
    first, last = 0, 0            # leading sheet, one past the last released
    last_initial_arrival = None
    snapshot = None
    for k in range(steps):
        live = position[first:last]
        contact_field = 1 - charge * (live.size - live.sum())
        released = int(np.floor(contact_field / charge + 0.5))
        if released > 0:
            last += released
            contact_field -= charge * released
            live = position[first:last]
        if k == snapshot_step:
            snapshot = live.copy()
        field = contact_field + ladder[:live.size][::-1]
        current[k] = charge * field.sum()
        live += dt * field
        while first < last and position[first] >= 1:
            first += 1
        if last_initial_arrival is None and first >= sheets_per_unit:
            last_initial_arrival = (k + 1) * dt
    return np.arange(steps) * dt, current, snapshot, last_initial_arrival


sheets = 800
time_step = 2e-4
snapshot_time = 0.5
times, current, snapshot, sheet_fan_end = run_sheets(
    sheets, time_step, 8.0, snapshot_time)
sheet_peak_index = int(np.argmax(current))
sheet_peak_time = times[sheet_peak_index]
sheet_peak_current = current[sheet_peak_index]

# One sheet is 1/800 of the scaled charge: current steps are about 0.002.
assert abs(sheet_peak_time - peak_time) < 3e-3
assert abs(sheet_peak_current - peak_current) < 5e-3
rising = times < peak_time - 0.005
rise_error = np.max(np.abs(current[rising] - current_rising(times[rising])))
assert rise_error < 5e-3
falling = (times > peak_time + 0.005) & (times < fan_end - 0.005)
fall_error = np.max(np.abs(
    current[falling] - collector_field_fan(times[falling])**2 / 2))
assert fall_error < 6e-3
near_minimum = np.abs(times - minimum_time) < 0.02
sheet_minimum = current[near_minimum].mean()
assert abs(sheet_minimum - minimum_current) < 4e-3
assert abs(sheet_fan_end - fan_end) < 6e-3

# Charge released at t = 0 is spread with uniform density 1/t.
fan_positions = snapshot[:sheets]
fan_density = (1 / sheets) / -np.diff(fan_positions)
assert np.max(np.abs(fan_density * snapshot_time - 1)) < 5e-3
front_position = -2 * np.log(1 - snapshot_time / 2)
assert abs(fan_positions[0] - front_position) < 3e-3

# Later maximum and steady state; averaging removes the sheet-by-sheet steps.
window = 200
smooth_current = np.convolve(current, np.ones(window) / window, mode="valid")
smooth_times = times[:smooth_current.size] + 0.5 * (window - 1) * time_step
later = smooth_times > minimum_time
second_maximum = smooth_current[later].max()
second_time = smooth_times[later][np.argmax(smooth_current[later])]
assert current[times > minimum_time].max() < peak_current - 0.05
steady_sheet = current[times > 7].mean()
assert abs(steady_sheet - 9 / 8) < 4e-3

# ---------- rearrangement bound behind the global maximum ----------
# Density at most 1 over distances 0..span, plus a lump at the far end:
# first moment >= (total)^2/2 whenever total <= span.
rng = np.random.default_rng(7)
bound_trials = 0
for _ in range(3000):
    span = rng.uniform(0.5, 3)
    density = rng.random(60)**rng.uniform(0.05, 3)
    if rng.random() < 0.5:
        density = np.sort(density)[::-1]
    width = span / density.size
    distance = (np.arange(density.size) + 0.5) * width
    lump = rng.uniform(0, 0.5)
    total = density.sum() * width + lump
    if total <= span:
        moment = (density * distance).sum() * width + lump * span
        assert moment >= total**2 / 2 - 1e-12
        bound_trials += 1
assert bound_trials > 500

# ---------- worked example: rough values for an aromatic polymer film ----------
thickness_cm = 200e-7
relative_permittivity = 2.7
mobility = 1e-6                   # cm^2/(V s)
voltage = 10.0                    # V
temperature = 300.0               # K
trap_density = 1e17               # cm^-3
capture_radius_cm = 1e-7
contact_density = 1e19            # cm^-3
site_density = 1e21               # cm^-3
field_coefficient = 1e-3          # (cm/V)^(1/2), mobility ~ exp(coef sqrt(E))
breakdown_field = 4.0             # MV/cm, rough
tunnel_barrier = 2.0              # eV, rough
device_area = 1e-4                # cm^2
source_resistance = 50.0          # ohm

permittivity = relative_permittivity * const.epsilon_0 / 100   # F/cm
thermal_voltage = const.k * temperature / const.e
unit_time = thickness_cm**2 / (mobility * voltage)
unit_current = permittivity * mobility * voltage**2 / thickness_cm**3
unit_density = permittivity * voltage / (const.e * thickness_cm**2)
mean_field = voltage / thickness_cm
capture_constant = 4 * np.pi * mobility * thermal_voltage * capture_radius_cm
capture_rate = capture_constant * trap_density
trap_filling_voltage = (const.e * trap_density * thickness_cm**2
                        / (2 * permittivity))
contact_barrier = thermal_voltage * np.log(site_density / contact_density)
peak_field = root_e * mean_field
tunnel_exponent = (4 * np.sqrt(2 * const.m_e)
                   * (tunnel_barrier * const.e)**1.5
                   / (3 * const.hbar * const.e * peak_field * 100))
circuit_time = source_resistance * permittivity * device_area / thickness_cm


# ---------- neglected effects: drift-diffusion on a grid ----------
def bernoulli(z):
    z = np.where(np.abs(z) < 1e-8, 1e-8, z)
    return z / np.expm1(z)


def run_diffusion(theta, scaled_capture=0.0, field_exponent=0.0,
                  cells=1000, dt=2e-4, end_time=1.6):
    """theta = kT/(qV), with V the potential drop inside the film after the step.

    Starts from the zero-bias accumulation layer, idealised with empty traps.
    Capture uses the zero-field rate constant, without release.
    """
    h = 1 / cells
    x = (np.arange(cells) + 0.5) * h
    n_contact = contact_density / unit_density
    n_traps = trap_density / unit_density
    n = 2 * theta / (x + np.sqrt(2 * theta / n_contact))**2
    trapped = np.zeros(cells)
    gap = np.full(cells + 1, h)
    gap[0] = gap[-1] = h / 2
    ladder = np.zeros(cells + 1)
    left = np.zeros(cells + 1)
    right = np.zeros(cells + 1)
    left[0] = n_contact
    bands = np.zeros((3, cells))
    ratio = dt / h
    steps = int(round(end_time / dt))
    result = np.empty(steps)
    for k in range(steps):
        ladder[1:] = h * np.cumsum(n + trapped)
        field = ladder + 1 - h * (ladder.sum() - 0.5 * ladder[-1])
        scale = theta / gap
        if field_exponent:
            scale = scale * np.exp(
                field_exponent * (np.sqrt(np.abs(field)) - 1))
        peclet = field * gap / theta
        weight = bernoulli(peclet)
        backward = scale * weight
        forward = scale * (weight + peclet)
        bands[0, 1:] = -ratio * backward[1:-1]
        bands[1] = 1 + ratio * (forward[1:] + backward[:-1])
        bands[2, :-1] = -ratio * forward[1:-1]
        caught = dt * scaled_capture * n * (1 - trapped / n_traps)
        source = n - caught
        source[0] += ratio * forward[0] * n_contact
        trapped = trapped + caught
        n = solve_banded((1, 1), bands, source, check_finite=False)
        left[1:] = n
        right[:-1] = n
        flux = forward * left - backward * right
        result[k] = h * (flux.sum() - 0.5 * (flux[0] + flux[-1]))
    return (np.arange(steps) + 1) * dt, result


def find_peak(run):
    """Maximum after the initial rearrangement of the contact layer."""
    t, j = run
    keep = t > 0.35
    index = int(np.argmax(j[keep]))
    assert 0 < index < keep.sum() - 1
    return t[keep][index], j[keep][index]


def early_deviation(run):
    t, j = run
    keep = (t > 0.3) & (t < 0.7)
    return np.mean(np.abs(j[keep] - current_rising(t[keep])))


theta = thermal_voltage / voltage
field_exponent = field_coefficient * np.sqrt(mean_field)
diffusion_run = run_diffusion(theta)
weak_diffusion_run = run_diffusion(theta / 4)
# The drift-only law must be approached as the thermal voltage is lowered.
assert early_deviation(weak_diffusion_run) < 0.7 * early_deviation(diffusion_run)
diffusion_peak = find_peak(diffusion_run)
capture_peak = find_peak(
    run_diffusion(theta, scaled_capture=capture_rate * unit_time))
mobility_peak = find_peak(run_diffusion(theta, field_exponent=field_exponent))

# ---------- output ----------
print("SCALED RESULTS (time L^2/(mu V), current eps mu V^2/L^3)")
print(f"peak time, formula                     {peak_time:.5f}")
print(f"peak time, charge sheets               {sheet_peak_time:.4f}")
print(f"peak current, formula                  {peak_current:.5f}")
print(f"peak current, charge sheets            {sheet_peak_current:.4f}")
print(f"largest error of rising law            {rise_error:.4f}")
print(f"largest error of falling law           {fall_error:.4f}")
print(f"minimum time, formula                  {minimum_time:.4f}")
print(f"minimum current, formula               {minimum_current:.4f}")
print(f"minimum current, charge sheets         {sheet_minimum:.4f}")
print(f"bound on fan collected at minimum      {fan_bound:.4f}")
print(f"end of fan, formula                    {fan_end:.4f}")
print(f"end of fan, charge sheets              {sheet_fan_end:.4f}")
print(f"second maximum, charge sheets          {second_maximum:.3f}")
print(f"time of second maximum, sheets         {second_time:.2f}")
print(f"steady current, formula                {9 / 8:.4f}")
print(f"steady current, charge sheets          {steady_sheet:.4f}")
print(f"peak/steady current                    {peak_current * 8 / 9:.4f}")
print(f"initial/steady current                 {current_rising(0) * 8 / 9:.4f}")
print("EXAMPLE INPUTS (rough or round)")
print(f"thickness                              {thickness_cm * 1e7:.0f} nm")
print(f"relative permittivity                  {relative_permittivity:.1f}")
print(f"mobility                               {mobility:.1e} cm2/Vs")
print(f"voltage                                {voltage:.1f} V")
print(f"temperature                            {temperature:.0f} K")
print(f"trap density                           {trap_density:.1e} cm^-3")
print(f"capture radius                         {capture_radius_cm * 1e7:.1f} nm")
print(f"contact carrier density                {contact_density:.1e} cm^-3")
print(f"site density                           {site_density:.1e} cm^-3")
print(f"mobility field coefficient             {field_coefficient:.1e} (cm/V)^0.5")
print("EXAMPLE RESULTS")
print(f"time unit L^2/(mu V)                   {unit_time * 1e6:.2f} us")
print(f"peak time                              {peak_time * unit_time * 1e6:.2f} us")
print(f"current unit                           {unit_current * 1e3:.3f} mA/cm2")
print(f"initial current, no diffusion          {unit_current * 500:.3f} mA/cm2")
print(f"peak current                           {peak_current * unit_current * 1e3:.3f} mA/cm2")
print(f"steady current, trap-free              {1.125 * unit_current * 1e3:.3f} mA/cm2")
print(f"carrier density unit                   {unit_density:.2e} cm^-3")
print(f"mean field                             {mean_field / 1e6:.3f} MV/cm")
print(f"collector field at peak                {peak_field / 1e6:.3f} MV/cm")
print("NEGLECTED EFFECTS (scaled peak time, peak current; V = drop inside film)")
print(f"thermal voltage / voltage              {theta:.5f}")
print(f"with diffusion                         {diffusion_peak[0]:.3f}, {diffusion_peak[1]:.3f}")
print(f"with diffusion, zero-field capture     {capture_peak[0]:.3f}, {capture_peak[1]:.3f}")
print(f"with diffusion and field mobility      {mobility_peak[0]:.3f}, {mobility_peak[1]:.3f}")
print(f"mobility exponent at mean field        {field_exponent:.3f}")
print(f"capture time, empty traps, zero field  {1e6 / capture_rate:.0f} us")
print(f"peak time / capture time               {peak_time * unit_time * capture_rate:.3f}")
print(f"trap-filling voltage                   {trap_filling_voltage:.1f} V")
print(f"contact barrier for chosen density     {contact_barrier:.3f} eV")
print(f"peak field / rough {breakdown_field:.0f} MV/cm breakdown   {peak_field / 1e6 / breakdown_field:.2f}")
print(f"tunnel exponent, {tunnel_barrier:.0f} eV barrier          {tunnel_exponent:.0f}")
print(f"circuit time, {source_resistance:.0f} ohm, {device_area:.0e} cm2     {circuit_time * 1e12:.0f} ps")
print("every check passed")
```

Output:

```
SCALED RESULTS (time L^2/(mu V), current eps mu V^2/L^3)
peak time, formula                     0.78694
peak time, charge sheets               0.7872
peak current, formula                  1.35914
peak current, charge sheets            1.3595
largest error of rising law            0.0002
largest error of falling law           0.0010
minimum time, formula                  1.3524
minimum current, formula               1.0935
minimum current, charge sheets         1.0935
bound on fan collected at minimum      0.8928
end of fan, formula                    1.5138
end of fan, charge sheets              1.5134
second maximum, charge sheets          1.133
time of second maximum, sheets         1.81
steady current, formula                1.1250
steady current, charge sheets          1.1249
peak/steady current                    1.2081
initial/steady current                 0.4444
EXAMPLE INPUTS (rough or round)
thickness                              200 nm
relative permittivity                  2.7
mobility                               1.0e-06 cm2/Vs
voltage                                10.0 V
temperature                            300 K
trap density                           1.0e+17 cm^-3
capture radius                         1.0 nm
contact carrier density                1.0e+19 cm^-3
site density                           1.0e+21 cm^-3
mobility field coefficient             1.0e-03 (cm/V)^0.5
EXAMPLE RESULTS
time unit L^2/(mu V)                   40.00 us
peak time                              31.48 us
current unit                           2.988 mA/cm2
initial current, no diffusion          1.494 mA/cm2
peak current                           4.062 mA/cm2
steady current, trap-free              3.362 mA/cm2
carrier density unit                   3.73e+16 cm^-3
mean field                             0.500 MV/cm
collector field at peak                0.824 MV/cm
NEGLECTED EFFECTS (scaled peak time, peak current; V = drop inside film)
thermal voltage / voltage              0.00259
with diffusion                         0.767, 1.418
with diffusion, zero-field capture     0.755, 1.312
with diffusion and field mobility      0.750, 1.248
mobility exponent at mean field        0.707
capture time, empty traps, zero field  308 us
peak time / capture time               0.102
trap-filling voltage                   13.4 V
contact barrier for chosen density     0.119 eV
peak field / rough 4 MV/cm breakdown   0.21
tunnel exponent, 2 eV barrier          234
circuit time, 50 ohm, 1e-04 cm2     60 ps
every check passed
```
